# Sidebands of a linear Stark line in an oscillating field: a program that tests the result

```python
# Result under test: a degenerate parity pair (s, p) with linear Stark effect
# in a field F cos(Omega t) absorbs from an unshifted level g with the spectrum
#   S(delta) = sum_k J_k(a)^2 (gamma/pi) / ((delta - k Omega)^2 + gamma^2),
# a = D/Omega, D = length * force. Slow fields give the quasistatic profile,
# fast fields the single unshifted line.
# Symbols: delta = probe detuning, gamma = amplitude decay rate (half width),
# D = Stark amplitude, Omega = angular frequency of the field.
# Units: hbar = 1, energies in Ry, lengths in a0, force eF in Ry/a0.
import numpy as np
from scipy.constants import physical_constants, e as charge
from scipy.integrate import solve_ivp
from scipy.special import jv, jn_zeros


def lorentz(x, gamma):
    return gamma / np.pi / (x**2 + gamma**2)


def sideband_spectrum(delta, D, Omega, gamma):
    a = D / Omega
    kmax = int(a + 12 * a**(1 / 3) + 25)
    k = np.arange(-kmax, kmax + 1)
    return float(np.sum(jv(k, a)**2 * lorentz(delta - k * Omega, gamma)))


def quasistatic(delta, D, gamma):
    return float((1 / np.sqrt((gamma - 1j * delta)**2 + D**2 + 0j)).real / np.pi)


def floquet_weights(a, kmax, cutoff=35):
    """Weights of |p, zero field quanta> on quasienergies k (unit Omega)."""
    n = np.arange(-cutoff, cutoff + 1)
    hop = np.eye(len(n), k=1) + np.eye(len(n), k=-1)
    swap = np.array([[0.0, 1.0], [1.0, 0.0]])
    H = np.kron(np.diag(n), np.eye(2)) + a / 2 * np.kron(hop, swap)
    energy, vec = np.linalg.eigh(H)
    share = vec[2 * cutoff + 1]**2
    return np.array([share[np.abs(energy - k) < 0.5].sum()
                     for k in range(-kmax, kmax + 1)])


def three_state_spectrum(delta, D, gamma):
    """Decay rate of g in the full g, s, p problem, divided by 2 pi eta^2; unit of energy Omega."""
    eta = 0.01 * gamma
    upper = -delta - 1j * gamma

    def rhs(t, y):
        c = D * np.cos(t)
        H = np.array([[0, 0, eta], [0, upper, c], [eta, c, upper]])
        return (-1j * H @ y.reshape(3, 3)).ravel()

    period = 2 * np.pi
    sol = solve_ivp(rhs, (0, period), np.eye(3, dtype=complex).ravel(),
                    method="DOP853", rtol=1e-11, atol=1e-13)
    multipliers = np.linalg.eigvals(sol.y[:, -1].reshape(3, 3))
    rate = -2 * np.log(np.max(np.abs(multipliers))) / period
    return rate / (2 * np.pi * eta**2)


# Model parameters
length = 4.0
force = 5e-6
gamma = 1e-6
Omega_mid, Omega_slow, Omega_fast = 1e-5, 2e-8, 2e-4
D = length * force
a_mid, a_slow, a_fast = D / Omega_mid, D / Omega_slow, D / Omega_fast

# Weights and their moments from diagonalization against Bessel functions
ks = np.arange(-15, 16)
for a in (a_fast, a_mid, 5.0):
    w = floquet_weights(a, 15)
    assert np.max(np.abs(w - jv(ks, a)**2)) < 1e-10
    assert abs(w.sum() - 1) < 1e-8
    assert abs((ks * w).sum()) < 1e-8
    assert abs((ks**2 * w).sum() - a**2 / 2) < 1e-6
a_zero = jn_zeros(0, 1)[0]
assert floquet_weights(a_zero, 0)[0] < 1e-10

# Spectrum from the full dynamics; the weak probe leaves errors near 1e-4
worst = 0.0
for D_rel, g_rel in ((D / Omega_mid, gamma / Omega_mid), (0.5, 0.05), (6.0, 1.0)):
    for delta in (0.0, 0.5, 1.0, 2.3):
        dynamic = three_state_spectrum(delta, D_rel, g_rel)
        formula = sideband_spectrum(delta, D_rel, 1.0, g_rel)
        worst = max(worst, abs(dynamic / formula - 1))
assert worst < 1e-3

# Correlation function of the comb
for x in (0.3, 1.7, 3.0, 5.5):
    assert abs(np.sum(jv(ks, a_mid)**2 * np.exp(-1j * ks * x))
               - jv(0, 2 * a_mid * np.sin(x / 2))) < 1e-10

# Quasistatic profile: phase average, slow-field bound, narrow-line limit
phase = 2 * np.pi * (np.arange(20000) + 0.5) / 20000
bound_slow = D * Omega_slow**2 / (4 * np.sqrt(2) * np.pi * gamma**4)
dev_slow = 0.0
for r in np.linspace(-1.5, 1.5, 61):
    q = quasistatic(r * D, D, gamma)
    average = np.mean(lorentz(r * D - D * np.cos(phase), gamma))
    assert abs(average / q - 1) < 1e-8
    dev_slow = max(dev_slow, abs(sideband_spectrum(r * D, D, Omega_slow, gamma) - q))
assert dev_slow <= bound_slow
for r in (0.0, 0.5, 0.9):
    arcsine = 1 / (np.pi * D * np.sqrt(1 - r**2))
    assert abs(quasistatic(r * D, D, 1e-5 * D) / arcsine - 1) < 1e-3
assert D * quasistatic(1.3 * D, D, 1e-5 * D) < 1e-4

# Narrow lines in a slow field: cumulative weight converges, comb survives
half = int(round(a_slow / 2))
inner_share = float(np.sum(jv(np.arange(-half, half + 1), a_slow)**2))
assert abs(inner_share - 1 / 3) < 2e-3
gamma_narrow = Omega_slow / 20
on_line = sideband_spectrum(0.0, D, Omega_slow, gamma_narrow)
between = sideband_spectrum(Omega_slow / 2, D, Omega_slow, gamma_narrow)
assert on_line / between > 10

# Fast field: bounds on sideband weight and on the change of the profile
side_fast = 1 - jv(0, a_fast)**2
assert side_fast <= a_fast**2 / 2
bound_fast = a_fast**2 / (2 * np.pi * gamma)
grid = np.concatenate([np.linspace(-5, 5, 101) * gamma,
                       Omega_fast + np.linspace(-5, 5, 101) * gamma])
dev_fast = max(abs(sideband_spectrum(x, D, Omega_fast, gamma) - lorentz(x, gamma))
               for x in grid)
assert dev_fast <= bound_fast
assert abs(jv(1, a_fast)**2 / (a_fast**2 / 4) - 1) < 0.01

# Worked example
ry_joule = physical_constants["Rydberg constant times hc in J"][0]
ry_hertz = physical_constants["Rydberg constant times c in Hz"][0]
bohr = physical_constants["Bohr radius"][0]
unit_height = np.pi * gamma
print(f"dipole length = {length:.1f} a0")
print(f"force eF = {force:.1e} Ry/a0")
print(f"field amplitude F = {force * ry_joule / bohr / charge:.4e} V/m")
print(f"half width gamma = {gamma:.1e} Ry")
print(f"Stark amplitude D = {D:.1e} Ry")
print(f"D/h = {D * ry_hertz / 1e9:.3f} GHz")
print(f"middle Omega = {Omega_mid:.1e} Ry, a = {a_mid:.3f}")
print(f"sideband spacing, middle case = {Omega_mid * ry_hertz / 1e9:.3f} GHz")
for k in range(6):
    print(f"weight of line k = +-{k}, a = 2: {jv(k, a_mid)**2:.6f}")
print(f"second moment of k, a = 2: {np.sum(ks**2 * jv(ks, a_mid)**2):.6f}")
for r in (0.0, 0.5, 1.0, 2.0):
    s = sideband_spectrum(r * Omega_mid, D, Omega_mid, gamma)
    print(f"height/field-free peak at delta = {r:.1f} Omega: {s * unit_height:.5f}")
print(f"first zero of central line: a = {a_zero:.5f}")
print(f"force at that zero = {a_zero * Omega_mid / length:.4e} Ry/a0")
print(f"largest relative error against three-state dynamics at the sampled points = {worst:.1e}")
print(f"slow Omega = {Omega_slow:.1e} Ry, a = {a_slow:.1f}")
for r in (0.0, 0.5, 0.9, 1.0, 1.2):
    s = sideband_spectrum(r * D, D, Omega_slow, gamma)
    print(f"delta = {r:.1f} D: D*S = {D * s:.6f}, "
          f"quasistatic D*S = {D * quasistatic(r * D, D, gamma):.6f}")
print(f"zero-width quasistatic D*S at delta = 0: {1 / np.pi:.6f}")
print(f"largest slow deviation on the grid (step gamma), D*|S - S_qs| = {D * dev_slow:.2e}")
print(f"its bound = {D * bound_slow:.2e}")
print(f"weight within |delta| <= D/2, a = 1000: {inner_share:.5f}")
for k in range(3):
    print(f"weight of line k = {k}, a = 1000: {jv(k, a_slow)**2:.3e}")
print(f"narrow half width = {gamma_narrow:.1e} Ry")
print(f"narrow comb, S on line k = 0 / S midway to k = 1: {on_line / between:.1f}")
print(f"fast Omega = {Omega_fast:.1e} Ry, a = {a_fast:.3f}")
print(f"central weight, fast case = {jv(0, a_fast)**2:.6f}")
print(f"weight of each first sideband, fast case = {jv(1, a_fast)**2:.6f}")
print(f"estimate a^2/4 = {a_fast**2 / 4:.6f}")
print(f"total sideband weight, fast case = {side_fast:.6f}")
print(f"its bound a^2/2 = {a_fast**2 / 2:.6f}")
print(f"largest fast deviation/field-free peak = {dev_fast * unit_height:.6f}")
print("all good")
```

Printed output:

```
dipole length = 4.0 a0
force eF = 5.0e-06 Ry/a0
field amplitude F = 1.2856e+06 V/m
half width gamma = 1.0e-06 Ry
Stark amplitude D = 2.0e-05 Ry
D/h = 65.797 GHz
middle Omega = 1.0e-05 Ry, a = 2.000
sideband spacing, middle case = 32.898 GHz
weight of line k = +-0, a = 2: 0.050127
weight of line k = +-1, a = 2: 0.332612
weight of line k = +-2, a = 2: 0.124492
weight of line k = +-3, a = 2: 0.016626
weight of line k = +-4, a = 2: 0.001156
weight of line k = +-5, a = 2: 0.000050
second moment of k, a = 2: 2.000000
height/field-free peak at delta = 0.0 Omega: 0.05737
height/field-free peak at delta = 0.5 Omega: 0.01698
height/field-free peak at delta = 1.0 Omega: 0.33536
height/field-free peak at delta = 2.0 Omega: 0.12853
first zero of central line: a = 2.40483
force at that zero = 6.0121e-06 Ry/a0
largest relative error against three-state dynamics at the sampled points = 8.8e-05
slow Omega = 2.0e-08 Ry, a = 1000.0
delta = 0.0 D: D*S = 0.317913, quasistatic D*S = 0.317913
delta = 0.5 D: D*S = 0.366336, quasistatic D*S = 0.366336
delta = 0.9 D: D*S = 0.674070, quasistatic D*S = 0.674068
delta = 1.0 D: D*S = 0.720042, quasistatic D*S = 0.720489
delta = 1.2 D: D*S = 0.063071, quasistatic D*S = 0.063068
zero-width quasistatic D*S at delta = 0: 0.318310
largest slow deviation on the grid (step gamma), D*|S - S_qs| = 4.48e-04
its bound = 9.00e-03
weight within |delta| <= D/2, a = 1000: 0.33391
weight of line k = 0, a = 1000: 6.144e-04
weight of line k = 1, a = 1000: 2.236e-05
weight of line k = 2, a = 1000: 6.139e-04
narrow half width = 1.0e-09 Ry
narrow comb, S on line k = 0 / S midway to k = 1: 79.0
fast Omega = 2.0e-04 Ry, a = 0.100
central weight, fast case = 0.995009
weight of each first sideband, fast case = 0.002494
estimate a^2/4 = 0.002500
total sideband weight, fast case = 0.004991
its bound a^2/2 = 0.005000
largest fast deviation/field-free peak = 0.004991
all good
```
